\section*{Stripping a copper--benzotriazole film from a rotating wafer}

A copper wafer carries a copper--benzotriazole inhibitor film after polishing. It rotates in an alkaline amine cleaner, and the film dissolves. How does the stripping time respond when one condition of the clean is changed? The method is to predict the sign first, then the size, and then to calculate.

\subsection*{The model clean}

The film is a model film. Its surface amount $N$ is the number of film units per area, assumed to be 30 per nm$^2$ everywhere on the wafer. Each unit leaves as one dissolved complex, which does not react further in the liquid. The liquid touching the film stays saturated at concentration $c_s$, assumed to be 10¹⁶ complexes per cm$^3$, until the film is gone. The diffusion coefficient is assumed to be $D=$ 5 × 10⁻¹⁰ m$^2$/s and the kinematic viscosity $\nu=$ 1 mm$^2$/s.

The wafer has radius 100 mm and turns at angular speed $\omega=$ 6 rad/s. The flow is steady and laminar, the liquid far from the wafer does not rotate, and edge effects are left out. The bulk liquid is free of dissolved film in the baseline case. Dissolution leaves the flow and the liquid properties unchanged.

\subsection*{From flow to stripping time}

Let $z$ be the distance from the wafer and $r$ the distance from its axis. Von K\'arm\'an's solution for a large rotating disk gives, close to the surface, the radial velocity
\begin{equation}
v_r=a\,\omega^{3/2}\nu^{-1/2}\,r z ,
\label{eq:vr}
\end{equation}
where the dimensionless wall slope is $a=$ 0.51023. 

\textbf{Predict the next step.} Liquid is thrown outward at a rate that grows with $r$. What must the axial velocity do, and does it depend on $r$?

Incompressibility requires $r^{-1}\partial(r v_r)/\partial r+\partial v_z/\partial z=0$. With $v_z=0$ at the wall this gives
\begin{equation}
v_z=-a\,\omega^{3/2}\nu^{-1/2}\,z^2 .
\label{eq:vz}
\end{equation}
Liquid moves towards the wafer at a speed independent of $r$. With the same $c_s$ everywhere on the surface, a concentration $c(z)$ that does not depend on $r$ therefore satisfies the steady transport equation
\begin{equation}
D\,\frac{d^2c}{dz^2}=v_z\frac{dc}{dz} .
\label{eq:transport}
\end{equation}
Integrating once with \eqref{eq:vz} gives
\begin{equation}
\frac{dc}{dz}=\left.\frac{dc}{dz}\right|_{0}e^{-z^3/\ell^3},
\qquad
\ell=\left(\frac{3D}{a}\right)^{1/3}\nu^{1/6}\omega^{-1/2}.
\label{eq:length}
\end{equation}
The length $\ell$ sets the thickness of the concentration layer. Relative to the flow length $(\nu/\omega)^{1/2}$ it scales as $(\nu/D)^{-1/3}$. In the limit of high Schmidt number $\nu/D$, the concentration layer therefore lies where the near-wall form \eqref{eq:vz} applies. This limit is used throughout.

\textbf{Predict the next step.} The concentration must fall from $c_s$ at the wall to a bulk value $c_b$. Which integral fixes the wall gradient?

It is $\int_0^\infty e^{-z^3/\ell^3}dz=\ell\,\Gamma(4/3)$. The outward flux, in complexes per area and time, is thus
\begin{equation}
J=k(c_s-c_b),\qquad
k=\frac{D}{\ell\,\Gamma(4/3)}=B\,D^{2/3}\omega^{1/2}\nu^{-1/6},
\label{eq:flux}
\end{equation}
with $B=(a/3)^{1/3}/\Gamma(4/3)=$ 0.620. For clean bulk liquid, $c_b=0$, and the steady flux removes the surface amount in
\begin{equation}
t_0=\frac{N}{k c_s}
=\frac{N\,\nu^{1/6}}{B\,D^{2/3}\omega^{1/2}c_s}.
\label{eq:time}
\end{equation}
The model clean takes $t_0=$ 313 s.

Using a steady flux from the start assumes that the layer fills with little of the film. Integrating the profile gives the amount stored per area, $c_s\ell\,\Gamma(2/3)/[3\Gamma(4/3)]$. This is 0.99 percent of $N$ in the baseline. The filling stage is left out in every case below.

\subsection*{Change 1: double the rotation speed}

\textbf{Question.} The speed is doubled and everything else is kept. Does the stripping time halve?

\textbf{Reason first.} Faster rotation draws fresh liquid towards the wafer more strongly. The concentration layer becomes thinner, the gradient steeper and the time shorter. The layer thickness varies as $\omega^{-1/2}$, however, so doubling the speed does not halve it.

\textbf{Calculate.} Equation \eqref{eq:time} gives
\begin{equation}
\frac{t}{t_0}=2^{-1/2}.
\end{equation}
The time falls to 222 s, a reduction of 29.3 percent. Halving it would take four times the original speed.

\subsection*{Change 2: use a larger wafer}

\textbf{Question.} The radius is raised from 100 mm to 150 mm at the same angular speed. The larger wafer carries more film in total. Does it need more time?

\textbf{Reason first.} The rim moves faster on the larger wafer, which suggests a shorter time. The larger total amount of film suggests a longer one. Equation \eqref{eq:vz} settles the matter: the flow towards the surface does not contain $r$, so each patch of film has the same concentration layer above it.

\textbf{Calculate.} The total amount is $\pi R^2N$ and the total removal rate is $\pi R^2kc_s$, where $R$ is the wafer radius. Both grow by the factor 2.25, and their quotient remains $t_0$. The predicted change is zero. The same argument shows that centre and rim become clear together.

\subsection*{Change 3: double the viscosity}

\textbf{Question.} An additive doubles $\nu$ at fixed temperature, liquid density and $c_s$. The exponent of $\nu$ in \eqref{eq:time} is $1/6$. Is the effect therefore weak?

\textbf{Reason first.} Ask what else the additive changes. Take the dissolved complex to obey the Stokes--Einstein relation
\begin{equation}
D=\frac{k_{\mathrm B}T}{6\pi\rho\nu b},
\end{equation}
where $k_{\mathrm B}$ is Boltzmann's constant, $T$ the temperature, $\rho$ the liquid density and $b$ the fixed radius of the complex. Doubling $\nu$ then halves $D$. Slower flow and slower diffusion both lengthen the clean.

\textbf{Calculate.} Begin with the flow alone. If $D$ were held fixed, the time would rise by the factor $2^{1/6}$, to 352 s. With $D\propto\nu^{-1}$, the full response is
\begin{equation}
\frac{t}{t_0}=2^{1/6}\,2^{2/3}=2^{5/6}.
\label{eq:visc}
\end{equation}
The time rises to 558 s, an increase of 78.2 percent.

\textbf{Predict before reading on.} Has the concentration layer become thicker or thinner?

From \eqref{eq:length}, $\ell\propto D^{1/3}\nu^{1/6}\propto\nu^{-1/6}$. The layer is thinner, although the clean is longer. The time depends on $\ell/D$, and $D$ falls by a larger factor than $\ell$.

\subsection*{Change 4: start with a loaded bath}

\textbf{Question.} The clean bulk liquid is replaced by a large bath that already holds dissolved film at a fraction $\beta=$ 0.3 of $c_s$. The bath is large enough for this fraction to stay constant. Does the time rise by the same fraction?

\textbf{Reason first.} The flux is driven by the difference $c_s-c_b$, which shrinks to $(1-\beta)c_s$. The time must rise. It varies as the reciprocal of the driving difference, and $1/(1-\beta)>1+\beta$ for $0<\beta<1$, so the fractional rise exceeds $\beta$.

\textbf{Calculate.} Setting $c_b=\beta c_s$ in \eqref{eq:flux} gives
\begin{equation}
t=\frac{t_0}{1-\beta}.
\label{eq:loaded}
\end{equation}
The time is 448 s, an increase of 42.9 percent. As $\beta$ approaches 1, the time grows without bound.

\subsection*{Change 5: close the bath}

\textbf{Question.} The bath starts clean, but its volume is now finite and no liquid is replaced. The volume per filmed area is $L=$ 10 mm. Mixing keeps the bulk uniform outside the concentration layer. How does the time compare with the baseline and with Change 4?

\textbf{Reason first.} When all the film has dissolved, the bulk concentration is $N/L$. As a fraction of saturation this is
\begin{equation}
x=\frac{N}{Lc_s},
\end{equation}
which equals 0.300 here. The closed bath thus ends at the loading that Change 4 had from the start. Its driving difference lies between the two earlier cases during the clean, and so must its stripping time.

\textbf{Calculate.} Treat the layer as steady at each moment and leave its stored amount out of the balance. The bulk concentration then obeys
\begin{equation}
L\frac{dc_b}{dt}=k(c_s-c_b),\qquad c_b(0)=0,
\end{equation}
with the solution $c_b=c_s(1-e^{-kt/L})$. The film is gone when $Lc_b=N$, so for $x<1$
\begin{equation}
t=-\frac{L}{k}\ln(1-x)
=t_0\,\frac{-\ln(1-x)}{x}.
\label{eq:closed}
\end{equation}
This gives 373 s, an increase of 18.9 percent over the baseline and a shorter time than in Change 4.

\textbf{Check the limit.} As $L$ tends to infinity, $x$ tends to zero and $-\ln(1-x)/x$ tends to 1. Equation \eqref{eq:closed} returns the clean-bath time. If instead $x>1$, the bath saturates before the film is gone, and stripping remains incomplete.

\subsection*{The responses side by side}

\begin{center}
\begin{tabular}{lll}
Change from baseline & Factor in time & Time (s)\\ \hline
None & 1 & 313\\
Speed doubled & $2^{-1/2}$ & 222\\
Wafer enlarged & 1 & 313\\
Viscosity doubled, $D\propto\nu^{-1}$ & $2^{5/6}$ & 558\\
Bath loaded to $\beta c_s$ & $1/(1-\beta)$ & 448\\
Bath closed & $-\ln(1-x)/x$ & 373
\end{tabular}
\end{center}

\subsection*{Try one in reverse}

\textbf{Question.} The additive of Change 3 has doubled the viscosity. By what factor must the rotation speed rise to restore the original stripping time in a large, clean bath?

\textbf{Reason first.} Time responds to speed through a power of magnitude $1/2$ and to viscosity through the larger power $5/6$. Doubling the speed will therefore be insufficient.

\textbf{Calculate.} Let $q$ be the factor in speed. The two effects cancel when
\begin{equation}
2^{5/6}q^{-1/2}=1,
\qquad\text{so}\qquad q=2^{5/3}.
\end{equation}
The factor is 3.17, which raises the speed from 6 rad/s to 19.0 rad/s. With laminar flow assumed at this speed too, the time returns to 313 s.